# Flat Bands and Spinor Zeros in Chiral Twisted Bilayer Graphene: a numerical check

```python
"""Exactly flat bands of chiral twisted bilayer graphene.

Result under test: the zero mode psi_K of
    D = [[-2i dbar, alpha U(r)], [alpha U(-r), -2i dbar]]
vanishes at r0 = (a1 - a2)/3 exactly at the magic couplings alpha, and then
    psi_k(r) = exp(2 pi i s u) theta1(u - c)/theta1(u) * psi_K(r)
is a zero mode for every k; u = (z - z0)/A1, s = k.a1/(2 pi), c = k/B2.
Symbols: z = x + i y, dbar = (d/dx + i d/dy)/2, a1, a2 moire lattice vectors,
b1, b2 reciprocal vectors, A1, A2, B2 their complex forms, tau = A2/A1.
Lengths are in 1/k_theta, energies in hbar v k_theta, k is measured from K.
The energies of the full Hamiltonian are +- the singular values of D.
"""
import numpy as np
import mpmath
from scipy import constants as sc
from scipy.optimize import brentq

pi = np.pi
omega = np.exp(2j * pi / 3)
q = np.array([[0, -1], [np.sqrt(3) / 2, 0.5], [-np.sqrt(3) / 2, 0.5]])
b1, b2 = q[1] - q[0], q[2] - q[0]
a1 = 4 * pi / 3 * np.array([np.sqrt(3) / 2, 0.5])
a2 = 4 * pi / 3 * np.array([-np.sqrt(3) / 2, 0.5])
r0 = (a1 - a2) / 3


def to_complex(v):
    return v[..., 0] + 1j * v[..., 1]


A1, A2, B2, z0 = (to_complex(v) for v in (a1, a2, b2, r0))
tau = A2 / A1


class PlaneWaves:
    """Plane waves of both layers inside a C3-symmetric momentum disc."""

    def __init__(self, cutoff):
        m = int(cutoff) + 2
        cells = [(i, j) for i in range(-m, m + 1) for j in range(-m, m + 1)]
        one = [g for g in cells
               if np.linalg.norm(g[0] * b1 + g[1] * b2) < cutoff]
        two = [g for g in cells
               if np.linalg.norm(g[0] * b1 + g[1] * b2 + q[0]) < cutoff]
        self.n1 = len(one)
        self.p = np.array([g[0] * b1 + g[1] * b2 for g in one]
                          + [g[0] * b1 + g[1] * b2 + q[0] for g in two])
        size = len(self.p)
        self.chiral = np.zeros((size, size), complex)
        self.same = np.zeros((size, size))
        place = {g: self.n1 + j for j, g in enumerate(two)}
        for i, g in enumerate(one):
            for n, step in enumerate([(0, 0), (1, 0), (0, 1)]):
                j = place.get((g[0] + step[0], g[1] + step[1]))
                if j is not None:
                    self.chiral[i, j] = self.chiral[j, i] = omega**n
                    self.same[i, j] = self.same[j, i] = 1
        self.origin = one.index((0, 0))

    def d_matrix(self, k, alpha, rotation=0.0):
        phase = np.full(len(self.p), np.exp(-1j * rotation))
        phase[:self.n1] = np.exp(1j * rotation)
        kinetic = to_complex(self.p + k) * phase
        return np.diag(kinetic) + alpha * self.chiral

    def spinor(self, coeff, k, r):
        waves = np.exp(1j * np.atleast_2d(r) @ (self.p + k).T)
        n = self.n1
        return np.array([waves[:, :n] @ coeff[:n], waves[:, n:] @ coeff[n:]])


big, small = PlaneWaves(13.1), PlaneWaves(8.1)
k_zero = np.zeros(2)
gamma = q[0]


def zero_mode(alpha):
    """Zero mode at K with unit mean of its first component.

    The bordered system gives D x = 0 only if D really is singular."""
    d = big.d_matrix(k_zero, alpha)
    bordered = d.copy()
    bordered[big.origin, big.origin] += 1
    rhs = np.zeros(len(d), complex)
    rhs[big.origin] = 1
    x = np.linalg.solve(bordered, rhs)
    assert np.linalg.norm(d @ x) < 1e-9 * np.linalg.norm(x)
    return x


def amplitude(alpha, point):
    return big.spinor(zero_mode(alpha), k_zero, point)[0, 0]


def singular_values(basis, k, alpha, rotation=0.0):
    return np.linalg.svd(basis.d_matrix(k, alpha, rotation), compute_uv=False)


def theta1(u):
    n = np.arange(-9, 9)
    h = n + 0.5
    u = np.asarray(u)[..., None]
    return -1j * np.sum((-1.0)**n * np.exp(1j * pi * tau * h**2
                                           + 2j * pi * h * u), axis=-1)


def theta_ratio(r, k):
    u = (to_complex(r) - z0) / A1
    s = k @ a1 / (2 * pi)
    c = to_complex(k) / B2
    return np.exp(2j * pi * s * u) * theta1(u - c) / theta1(u)


def tunnelling(r):
    return sum(omega**n * np.exp(-1j * r @ q[n]) for n in range(3))


# real-space grid of one cell; it never hits r0
n_grid = 36
frac = (np.arange(n_grid) + 0.5) / n_grid
grid = np.array([x * a1 + y * a2 for x in frac for y in frac])
mesh = [i / 6 * b1 + j / 6 * b2 for i in range(-2, 4) for j in range(-2, 4)]

# theta function against an independent implementation, and its multipliers
u_test = 0.23 + 0.31j
reference = complex(mpmath.jtheta(1, pi * u_test, mpmath.exp(1j * pi * tau)))
assert abs(theta1(u_test) - reference) < 1e-12
k_generic = np.array([0.31, 0.17])
for a in (a1, a2):
    shifted = theta_ratio(grid[:5] + a, k_generic)
    expected = np.exp(1j * k_generic @ a) * theta_ratio(grid[:5], k_generic)
    assert np.allclose(shifted, expected, rtol=1e-10)

# small-alpha expansion of the zero mode
tiny = 0.01
x = zero_mode(tiny)
slope_r0 = ((amplitude(tiny, r0) - 1) / tiny**2).real
slope_minus = ((amplitude(tiny, -r0) - 1) / tiny**2).real
slope_norm = (np.sum(abs(x)**2) - 1) / tiny**2
assert abs(slope_r0 + 3) < 5e-3
assert abs(slope_minus) < 5e-3
assert abs(slope_norm - 3) < 5e-3
print(f"[psi1(r0)-1]/alpha^2 at alpha=0.01: {slope_r0:.4f}")
print(f"[psi1(-r0)-1]/alpha^2 at alpha=0.01: {slope_minus:.4f}")
print(f"[mean |psi|^2-1]/alpha^2 at alpha=0.01: {slope_norm:.4f}")

# away from magic: symmetry zeros, constant Wronskian, velocity
for alpha in (0.2, 0.4, 0.5):
    x = zero_mode(alpha)
    at_plus = big.spinor(x, k_zero, r0)[:, 0]
    at_minus = big.spinor(x, k_zero, -r0)[:, 0]
    assert abs(at_plus[1]) < 1e-10 and abs(at_minus[1]) < 1e-10
    assert abs(at_plus[0].imag) < 1e-10
    here = big.spinor(x, k_zero, grid)
    there = big.spinor(x, k_zero, -grid)
    w = np.sum(here * there, axis=0)
    assert np.max(abs(w - at_plus[0] * at_minus[0])) < 1e-10
    velocity = abs(w[0]) / np.sum(abs(x)**2)
    step = np.array([1e-3, 0])
    measured = np.mean([singular_values(big, s * step, alpha)[-1] / 1e-3
                        for s in (1, -1)])
    assert abs(measured - velocity) < 1e-5
    print(f"alpha={alpha}: psi1(r0)={at_plus[0].real:.5f},"
          f" v/v0={velocity:.5f}")
    print(f"   v/v0 from the band slope: {measured:.5f}")

off = np.sort([singular_values(small, k, 0.4)[-1] for k in mesh])
assert off[1] < 1e-6 and off[2] > 0.02
print(f"alpha=0.4: lowest |E| on mesh off K,K': {off[2]:.4f} hbar v k_theta")

# magic coupling by two roads: zero of the spinor, and singular D at generic k
magic = brentq(lambda t: amplitude(t, r0).real, 0.5, 0.65, xtol=1e-14)


def magic_from_eigenvalues(k):
    lam = np.linalg.eigvals(big.chiral / to_complex(big.p + k)[:, None])
    values = -1 / lam[abs(lam) > 0.2]
    real = values[(abs(values.imag) < 1e-6) & (values.real > 0)].real
    return np.sort(real)[:2]


list_a = magic_from_eigenvalues(k_generic)
list_b = magic_from_eigenvalues(np.array([-0.45, 0.38]))
assert np.allclose(list_a, list_b, atol=1e-6)
assert abs(list_a[0] - magic) < 1e-9
second = zero_mode(list_a[1])
left = abs(big.spinor(second, k_zero, r0)[0, 0]) / np.linalg.norm(second)
assert left < 1e-6
print(f"estimate 1/sqrt(3): {1 / np.sqrt(3):.5f}")
print(f"magic alpha from psi1(r0)=0: {magic:.8f}")
print(f"magic alpha from eigenvalues: {list_a[0]:.8f}")
print(f"second magic alpha: {list_a[1]:.5f}")

# flatness and nondegeneracy at the magic coupling
levels = np.array([singular_values(big, k, magic)[-2:] for k in mesh])
flat_error, gap = levels[:, 1].max(), levels[:, 0].min()
assert flat_error < 1e-9 and gap > 0.05
print(f"largest flat-band |E| on 36 k points: {flat_error:.1e} hbar v k_theta")
print(f"smallest remote-band |E|: {gap:.4f} hbar v k_theta")

# one simple zero per cell: compare |psi_K| with a one-zero periodic modulus
psi_k0 = zero_mode(magic)
field = big.spinor(psi_k0, k_zero, grid)
u_grid = (to_complex(grid) - z0) / A1
one_zero = abs(theta1(u_grid)) * np.exp(-pi * u_grid.imag**2 / tau.imag)
ratio = np.sqrt(np.sum(abs(field)**2, axis=0)) / one_zero
assert ratio.min() > 0.05 * ratio.max()
angles = np.linspace(0, 2 * pi, 61)
circle = r0 + 0.05 * np.column_stack([np.cos(angles), np.sin(angles)])
phase = np.unwrap(np.angle(big.spinor(psi_k0, k_zero, circle)[1]))
winding = (phase[-1] - phase[0]) / (2 * pi)
assert abs(winding - 1) < 1e-8
print(f"|psi_K|/(one-zero modulus): {ratio.min():.3f} to {ratio.max():.3f}")
print(f"winding of psi2 around r0: {winding:.3f}")
mean_density = np.sum(abs(psi_k0)**2)
for name, point in (("AA", k_zero), ("r0", r0), ("-r0", -r0)):
    local = np.sum(abs(big.spinor(psi_k0, k_zero, point))**2) / mean_density
    print(f"|psi_K|^2/mean at {name}: {abs(local):.4f}")

# theta-function states against direct null vectors of D
for name, k in (("generic k", k_generic), ("Gamma", gamma)):
    null = np.linalg.svd(big.d_matrix(k, magic))[2][-1].conj()
    direct = big.spinor(null, k, grid)
    built = theta_ratio(grid, k) * field
    overlap = abs(np.vdot(direct, built))**2 / (
        np.vdot(direct, direct).real * np.vdot(built, built).real)
    assert abs(overlap - 1) < 1e-9
    z_new = z0 + A1 * to_complex(k) / B2
    r_new = np.array([z_new.real, z_new.imag])
    assert np.max(abs(big.spinor(null, k, r_new))) < 1e-8
    print(f"{name}: 1-overlap={abs(1 - overlap):.1e},"
          f" zero at ({r_new[0]:.4f}, {r_new[1]:.4f})/k_theta")


# the product state solves the differential equation itself
def product(r):
    return theta_ratio(r, k_generic) * big.spinor(psi_k0, k_zero, r)


points = grid[[40, 333, 700, 1111]]
h = 1e-4
ex, ey = np.array([h, 0]), np.array([0, h])
slope = -1j * ((product(points + ex) - product(points - ex))
               + 1j * (product(points + ey) - product(points - ey))) / (2 * h)
value = product(points)
residual = slope + magic * np.array([tunnelling(points) * value[1],
                                     tunnelling(-points) * value[0]])
assert np.max(abs(residual)) < 1e-6

# opposite rotation of the two layers' spinors leaves the band flat
rotated = max(singular_values(big, k, magic, 0.3)[-1]
              for k in (k_generic, gamma))
assert rotated < 1e-9
print(f"|E| with layer spinors rotated by +-0.3 rad: {rotated:.1e}")

# worked example: rough typical values for twisted bilayer graphene
speed, w_ab, a_graphene = 1.0e6, 0.11, 0.246
hbar_v = sc.hbar * speed / sc.e * 1e9
k_dirac = 4 * pi / (3 * a_graphene)
k_theta = w_ab / (hbar_v * magic)
twist = 2 * np.arcsin(k_theta / (2 * k_dirac))
period = 4 * pi / (3 * k_theta)
unit = hbar_v * k_theta * 1e3
print(f"inputs: v={speed:.1e} m/s, w_AB={w_ab} eV, a={a_graphene} nm")
print(f"hbar v: {hbar_v:.4f} eV nm")
print(f"k_theta: {k_theta:.4f} 1/nm")
print(f"magic angle: {np.degrees(twist):.3f} degrees")
print(f"moire period: {period:.2f} nm")
print(f"distance from AA to the zero of psi_K: {r0[0] / k_theta:.2f} nm")
print(f"energy unit hbar v k_theta: {unit:.1f} meV")
print(f"gap from flat to remote bands: {gap * unit:.1f} meV")


def middle_width(kappa):
    """Total width of the two middle bands when w_AA = kappa w_AB."""
    top, bottom = -np.inf, np.inf
    for k in mesh:
        d = small.d_matrix(k, magic)
        aa = kappa * magic * small.same
        e = np.linalg.eigvalsh(np.block([[aa, d.conj().T], [d, aa]]))
        top, bottom = max(top, e[len(d)]), min(bottom, e[len(d) - 1])
    return top - bottom


assert middle_width(0.0) < 1e-6
kappa = 0.8
width_aa = middle_width(kappa) * unit
assert width_aa > 1e-3
angle_error = 0.05
k_off = 2 * k_dirac * np.sin((twist + np.radians(angle_error)) / 2)
alpha_off = w_ab / (hbar_v * k_off)
width_angle = 2e3 * hbar_v * k_off * max(
    singular_values(small, k, alpha_off)[-1] for k in mesh)


def honeycomb_energy(kx):
    hopping = 2 * hbar_v / (np.sqrt(3) * a_graphene)
    return hopping * abs(1 + 2 * np.cos(kx * a_graphene / 2))


warping = 500 * abs(honeycomb_energy(k_dirac + k_theta)
                    - honeycomb_energy(k_dirac - k_theta))
strain, permittivity, temperature = 1e-3, 10.0, 4.0
strain_scale = hbar_v * k_dirac * strain * 1e3
coulomb = sc.e / (4 * pi * sc.epsilon_0 * permittivity * period * 1e-9) * 1e3
thermal = sc.k * temperature / sc.e * 1e3
print(f"bandwidth with w_AA/w_AB={kappa}: {width_aa:.2f} meV")
print(f"bandwidth at angle error +{angle_error} deg: {width_angle:.2f} meV")
print(f"trigonal warping at k_theta: {warping:.2f} meV")
print(f"strain scale hbar v K eps, eps={strain:.1%}: {strain_scale:.1f} meV")
print(f"Coulomb e^2/(4 pi eps L), eps_r={permittivity:.0f}: {coulomb:.1f} meV")
print(f"k_B T at {temperature:.0f} K: {thermal:.3f} meV")
print("every check passed")
```

Running it gives:

```
[psi1(r0)-1]/alpha^2 at alpha=0.01: -3.0000
[psi1(-r0)-1]/alpha^2 at alpha=0.01: 0.0000
[mean |psi|^2-1]/alpha^2 at alpha=0.01: 3.0002
alpha=0.2: psi1(r0)=0.88075, v/v0=0.78473
   v/v0 from the band slope: 0.78473
alpha=0.4: psi1(r0)=0.52973, v/v0=0.34944
   v/v0 from the band slope: 0.34944
alpha=0.5: psi1(r0)=0.26965, v/v0=0.14695
   v/v0 from the band slope: 0.14695
alpha=0.4: lowest |E| on mesh off K,K': 0.0947 hbar v k_theta
estimate 1/sqrt(3): 0.57735
magic alpha from psi1(r0)=0: 0.58566356
magic alpha from eigenvalues: 0.58566356
second magic alpha: 2.22118
largest flat-band |E| on 36 k points: 4.1e-16 hbar v k_theta
smallest remote-band |E|: 0.5471 hbar v k_theta
|psi_K|/(one-zero modulus): 1.008 to 2.723
winding of psi2 around r0: 1.000
|psi_K|^2/mean at AA: 3.5630
|psi_K|^2/mean at r0: 0.0000
|psi_K|^2/mean at -r0: 0.4854
generic k: 1-overlap=0.0e+00, zero at (2.8295, -0.7497)/k_theta
Gamma: 1-overlap=2.2e-16, zero at (0.0000, 0.0000)/k_theta
|E| with layer spinors rotated by +-0.3 rad: 2.0e-16
inputs: v=1.0e+06 m/s, w_AB=0.11 eV, a=0.246 nm
hbar v: 0.6582 eV nm
k_theta: 0.2854 1/nm
magic angle: 0.960 degrees
moire period: 14.68 nm
distance from AA to the zero of psi_K: 8.48 nm
energy unit hbar v k_theta: 187.8 meV
gap from flat to remote bands: 102.8 meV
bandwidth with w_AA/w_AB=0.8: 4.32 meV
bandwidth at angle error +0.05 deg: 15.19 meV
trigonal warping at k_theta: 1.90 meV
strain scale hbar v K eps, eps=0.1%: 11.2 meV
Coulomb e^2/(4 pi eps L), eps_r=10: 9.8 meV
k_B T at 4 K: 0.345 meV
every check passed
```
